# Barrett's Permittivity Formula from Mean-Field Coupling of Weakly Anharmonic Local Modes: verification in Python

```python
"""Barrett permittivity from mean-field coupled, weakly anharmonic modes.

Result under test:
    eps = eps_b + C / (Theta(T) - T0),  Theta = (T1/2) coth(T1/(2T))
for local modes with energy k u^2/2 + gamma u^4/4, charge Z, mass m, one per
cell of volume v, each feeling the mean force J<u> + Z E.  In atomic units:
    T1 = sqrt(k/m)/kB,  g = 3 gamma kB/k^2,
    T0 = (J - k)/(k g),  C = 4 pi Z^2/(v k g).
The result is the leading order in gamma at fixed T0 and T1.
Reference side: diagonalization of the quartic mode in a finite force, with
length sqrt(hbar/(m omega0)), energy hbar omega0, tau = T/T1 and
quartic = gamma hbar/(m^2 omega0^3).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

BASIS = 130
levels = np.arange(BASIS)
X = np.diag(np.sqrt(levels[1:] / 2.0), 1)
X = X + X.T
X4 = X @ X @ X @ X
H_HARMONIC = np.diag(levels + 0.5)


def thermal_mean(operator, quartic, force, tau):
    """Thermal average of an operator for one mode in a constant force."""
    energy, states = np.linalg.eigh(
        H_HARMONIC + 0.25 * quartic * X4 - force * X)
    weight = np.exp(-(energy - energy[0]) / tau)
    diagonal = np.sum(states * (operator @ states), axis=0)
    return np.dot(weight, diagonal) / weight.sum()


def local_stiffness(quartic, tau, force=1e-3):
    """Inverse static susceptibility in units of k, from a small force."""
    return force / thermal_mean(X, quartic, force, tau)


def half_coth(tau):
    return 0.5 / np.tanh(0.5 / tau)


# Strictly harmonic modes: no temperature dependence at all.
for tau in (0.05, 0.5, 3.7):
    assert abs(local_stiffness(0.0, tau) - 1.0) < 1e-8

# First-order stiffening, extrapolated to vanishing quartic constant.
for tau in (0.1, 0.5, 2.0):
    slopes = [(local_stiffness(c, tau) - 1.0) / (3 * c)
              for c in (2e-4, 1e-4)]
    assert abs(2 * slopes[1] - slopes[0] - half_coth(tau)) < 1e-4

# High- and low-temperature limits of the harmonic fluctuation.
hot = thermal_mean(X @ X, 0.0, 0.0, 3.0)
assert abs(hot - (3.0 + 1 / 36.0)) < 1e-4
cold = thermal_mean(X @ X, 0.0, 0.0, 0.1)
assert abs(cold - 0.5 - np.exp(-10.0)) < 1e-8

# Mean-field response: iterate the self-consistency and compare.
outer_force, coupling, mean_x = 1e-3, 0.5, 0.0
for _ in range(60):
    mean_x = thermal_mean(X, 0.1, outer_force + coupling * mean_x, 1.0)
expected = 1.0 / (local_stiffness(0.1, 1.0) - coupling)
assert abs(mean_x / outer_force / expected - 1.0) < 1e-5

# At fixed T0 and T1 the error of the formula is linear in gamma.
errors = []
for c in (4e-3, 2e-3):
    gap = (local_stiffness(c, 0.5) - 1.0) / (3 * c) - 0.44
    errors.append(gap / (half_coth(0.5) - 0.44) - 1.0)
assert abs(errors[0] / errors[1] - 2.0) < 0.1

# Second-order classical coefficient from direct quadrature.
grid = np.linspace(-12, 12, 4001)
s = 1e-4
boltzmann = np.exp(-grid**2 / 2 - s * grid**4 / 4)
inverse_variance = boltzmann.sum() / (boltzmann * grid**2).sum()
classical_second = (inverse_variance - 1 - 3 * s) / s**2
assert abs(classical_second + 15.0) < 0.1

# ---- Worked example: inputs ----
mass_u, quantum_eV, quartic_eVA4 = 24.0, 0.007, 0.04
charge, edge_A, T0, eps_b = 1.0, 3.9, 36.0, 5.0

# Formula side in atomic units.
hartree = sc.value("Hartree energy in eV")
bohr = sc.value("Bohr radius") * 1e10
kB = sc.k / sc.e / hartree
mass = mass_u * sc.atomic_mass / sc.m_e
omega = quantum_eV / hartree
k = mass * omega**2
gamma = quartic_eVA4 / hartree * bohr**4
volume = (edge_A / bohr)**3
T1 = omega / kB
g = 3 * gamma * kB / k**2
C = 4 * np.pi * charge**2 / (volume * k * g)
J = k * (1 + g * T0)
to_eVA2 = hartree / bohr**2


def theta(T):
    return 0.5 * T1 / np.tanh(0.5 * T1 / T)


def barrett(T):
    return eps_b + C / (theta(T) - T0)


# Reference side in SI units.
mass_SI = mass_u * sc.atomic_mass
omega_SI = quantum_eV * sc.e / sc.hbar
k_SI = mass_SI * omega_SI**2
length_SI = np.sqrt(sc.hbar / (mass_SI * omega_SI))
quartic = (quartic_eVA4 * sc.e * 1e40 * length_SI**4
           / (sc.hbar * omega_SI))
strength = ((charge * sc.e)**2
            / (sc.epsilon_0 * (edge_A * 1e-10)**3 * k_SI))
j = J * to_eVA2 * sc.e * 1e20 / k_SI


def diagonalized(T):
    """Mean-field permittivity with the quartic mode diagonalized."""
    return eps_b + strength / (local_stiffness(quartic, T / T1) - j)


temperatures = (4.0, 20.0, 40.0, 80.0, 150.0, 300.0)
reference = [diagonalized(T) for T in temperatures]
for T, value in zip(temperatures, reference):
    assert abs(value / barrett(T) - 1.0) < 0.10

eps_zero = eps_b + C / (T1 / 2 - T0)
T_saturation = brentq(
    lambda T: (barrett(T) - eps_b) / (eps_zero - eps_b) - 0.99, 3.0, 40.0)

# Bias field that lowers the differential response by ten percent at 4 K.
K4 = k * g * (theta(4.0) - T0)
u_bias = np.sqrt(K4 / (27 * gamma))
E_bias = 28 * K4 * u_bias / (27 * charge)
E_bias_MVcm = E_bias * hartree / bohr * 100.0
x_bias = u_bias * bohr * 1e-10 / length_SI
tau4 = 4.0 / T1
total_force = brentq(
    lambda h: thermal_mean(X, quartic, h, tau4) - x_bias,
    0.0, 2 * x_bias, xtol=1e-13)
step = 1e-3
response = (thermal_mean(X, quartic, total_force + step, tau4)
            - thermal_mean(X, quartic, total_force - step, tau4)) / (2 * step)
stiff_ratio = (1 / response - j) / (local_stiffness(quartic, tau4) - j)
assert abs(stiff_ratio - 10 / 9) < 0.01
field_SI = ((total_force - j * x_bias) * k_SI * length_SI
            / (charge * sc.e))
assert abs(field_SI * 1e-8 / E_bias_MVcm - 1.0) < 0.08

# Correlations between cells: self-consistent lattice fluctuation, with the
# quartic force approximated by a linear one.
q = (np.arange(40) + 0.5) * np.pi / 40
cosine = np.cos(q)
nearest = (cosine[:, None, None] + cosine[None, :, None]
           + cosine[None, None, :]) / 3


def box_coupling(reach):
    """Equal coupling to every cell in a cube of half-width reach."""
    line = 1 + 2 * sum(np.cos(n * q) for n in range(1, reach + 1))
    cube = line[:, None, None] * line[None, :, None] * line[None, None, :]
    return (cube - 1) / ((2 * reach + 1)**3 - 1)


def lattice_theta(T, shape):
    def average(r):
        w = np.sqrt(r + (J / k) * (1 - shape))
        return 0.5 * T1 * np.mean(1 / (w * np.tanh(0.5 * T1 * w / T)))
    r = brentq(lambda y: y - g * (average(y) - T0), 1e-9, 2.0)
    return average(r)


# The wavevector sum against an independent Bessel-function integral.
bessel = quad(lambda t: np.exp(-0.05 * t) * ive(0, t / 3)**3,
              0, np.inf, limit=200)[0]
assert abs(np.mean(1 / (1.05 - nearest)) / bessel - 1) < 1e-5

near4, near300 = lattice_theta(4.0, nearest), lattice_theta(300.0, nearest)
far4 = lattice_theta(4.0, box_coupling(3))
assert near4 > theta(4.0)
assert abs(far4 - theta(4.0)) < 0.2 * (near4 - theta(4.0))

# Large mode charge with the same Barrett curve: gamma scales as charge^2.
big_charge = 7.0
scale = (big_charge / charge)**2
big_quartic, big_strength = scale * quartic, scale * strength
big_j = (local_stiffness(big_quartic, tau4)
         - big_strength / (barrett(4.0) - eps_b))
big_300 = eps_b + big_strength / (
    local_stiffness(big_quartic, 300.0 / T1) - big_j)
assert big_300 / barrett(300.0) > 1.3

# ---- Output ----
print(f"mode mass: {mass_u:.0f} u")
print(f"mode quantum: {quantum_eV:.3f} eV")
print(f"quartic constant gamma: {quartic_eVA4:.2f} eV/A^4")
print(f"mode charge: {charge:.0f} e")
print(f"cell edge: {edge_A:.1f} A")
print(f"background permittivity: {eps_b:.0f} (no unit)")
print(f"T0: {T0:.0f} K")
print(f"local stiffness k: {k * to_eVA2:.5f} eV/A^2")
print(f"coupling J: {J * to_eVA2:.5f} eV/A^2")
print(f"J/k: {J / k:.5f} (no unit)")
print(f"T1: {T1:.2f} K")
print(f"T1/2: {T1 / 2:.2f} K")
print(f"g: {g:.3e} 1/K")
print(f"1/g: {1 / g:.0f} K")
print(f"Curie constant C: {C:.4e} K")
print(f"Barrett permittivity at 0 K: {eps_zero:.0f} (no unit)")
for T, value in zip(temperatures, reference):
    print(f"{T:.0f} K: Theta {theta(T):.2f} K; permittivity: "
          f"Barrett {barrett(T):.1f}, diagonalized {value:.1f}")
print(f"diagonalized/Barrett - 1 at 4 K: "
      f"{100 * (reference[0] / barrett(4.0) - 1):.1f} %")
print(f"diagonalized/Barrett - 1 at 300 K: "
      f"{100 * (reference[-1] / barrett(300.0) - 1):.1f} %")
print(f"Curie-Weiss permittivity at 300 K: "
      f"{eps_b + C / (300.0 - T0):.1f} (no unit)")
print(f"ionic part 1 % below its 0 K value at: {T_saturation:.1f} K")
print(f"classical second-order coefficient: {classical_second:.2f} (no unit)")
print(f"thermal-term loss 5gT/3 at 300 K: {500 * g * 300 / 3:.1f} %")
print(f"displacement for 10 % drop at 4 K: {u_bias * bohr:.4f} A")
print(f"bias field for 10 % drop at 4 K: {E_bias_MVcm:.2e} MV/cm")
print(f"diagonalized stiffness ratio there: {stiff_ratio:.4f} (no unit)")
print(f"nearest-neighbour Theta at 4 K: {near4:.2f} K")
print(f"nearest-neighbour permittivity at 4 K: "
      f"{eps_b + C / (near4 - T0):.0f} (no unit)")
print(f"nearest-neighbour Theta at 300 K: {near300:.1f} K")
print(f"nearest-neighbour permittivity at 300 K: "
      f"{eps_b + C / (near300 - T0):.1f} (no unit)")
print(f"342-neighbour Theta at 4 K: {far4:.2f} K")
print(f"342-neighbour permittivity at 4 K (last digits not converged): "
      f"{eps_b + C / (far4 - T0):.0f} (no unit)")
print(f"large mode charge: {big_charge:.0f} e")
print(f"large-charge gamma: {scale * quartic_eVA4:.2f} eV/A^4")
print(f"gT at 300 K, charge {charge:.0f}: {g * 300:.4f} (no unit)")
print(f"gT at 300 K, charge {big_charge:.0f}: "
      f"{scale * g * 300:.2f} (no unit)")
print(f"large-charge permittivity at 300 K: {big_300:.1f} (no unit)")
print(f"its ratio to Barrett at 300 K: "
      f"{big_300 / barrett(300.0):.2f} (no unit)")
print("checks complete")
```

Output:

```
mode mass: 24 u
mode quantum: 0.007 eV
quartic constant gamma: 0.04 eV/A^4
mode charge: 1 e
cell edge: 3.9 A
background permittivity: 5 (no unit)
T0: 36 K
local stiffness k: 0.28133 eV/A^2
coupling J: 0.28265 eV/A^2
J/k: 1.00470 (no unit)
T1: 81.23 K
T1/2: 40.62 K
g: 1.307e-04 1/K
1/g: 7654 K
Curie constant C: 8.2990e+04 K
Barrett permittivity at 0 K: 17985 (no unit)
4 K: Theta 40.62 K; permittivity: Barrett 17984.6, diagonalized 18605.2
20 K: Theta 42.04 K; permittivity: Barrett 13746.8, diagonalized 14186.7
40 K: Theta 52.89 K; permittivity: Barrett 4919.7, diagonalized 5045.2
80 K: Theta 86.76 K; permittivity: Barrett 1640.0, diagonalized 1686.7
150 K: Theta 153.65 K; permittivity: Barrett 710.4, diagonalized 739.2
300 K: Theta 301.83 K; permittivity: Barrett 317.2, diagonalized 338.7
diagonalized/Barrett - 1 at 4 K: 3.5 %
diagonalized/Barrett - 1 at 300 K: 6.8 %
Curie-Weiss permittivity at 300 K: 319.4 (no unit)
ionic part 1 % below its 0 K value at: 10.9 K
classical second-order coefficient: -14.98 (no unit)
thermal-term loss 5gT/3 at 300 K: 6.5 %
displacement for 10 % drop at 4 K: 0.0125 A
bias field for 10 % drop at 4 K: 2.21e-04 MV/cm
diagonalized stiffness ratio there: 1.1140 (no unit)
nearest-neighbour Theta at 4 K: 45.24 K
nearest-neighbour permittivity at 4 K: 8987 (no unit)
nearest-neighbour Theta at 300 K: 377.7 K
nearest-neighbour permittivity at 300 K: 247.9 (no unit)
342-neighbour Theta at 4 K: 40.62 K
342-neighbour permittivity at 4 K (last digits not converged): 17979 (no unit)
large mode charge: 7 e
large-charge gamma: 1.96 eV/A^4
gT at 300 K, charge 1: 0.0392 (no unit)
gT at 300 K, charge 7: 1.92 (no unit)
large-charge permittivity at 300 K: 801.5 (no unit)
its ratio to Barrett at 300 K: 2.53 (no unit)
checks complete
```
